# Lattice Mismatch from Cation-Only and Two-Sublattice Interdiffusion at InGaAs/InP: a numerical check

```python
"""Lattice mismatch from interdiffusion at a matched InGaAs/InP interface.
Result under test, with f = (a - a_InP)/a_InP from four-binary Vegard averaging:
  group III only : f = +B/(2 a_InP) on the arsenide side,
                   f = -A x0/(2 a_InP) on the phosphide side;
  both equally   : f = -C x0 g(1-g)/a_InP, extreme -C x0/(4 a_InP).
x: Ga fraction of cations, y: As fraction of anions, x0: matched Ga fraction,
g: diffusion profile falling from 1 (InGaAs, z<0) to 0 (InP, z>0),
A = a_InP-a_GaP, B = a_InAs-a_InP, C = a_GaAs-a_GaP-a_InAs+a_InP.
Lengths are in nm, times in s, energies in eV unless stated otherwise.
"""
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

# Rough typical room-temperature inputs
names = ("GaAs", "GaP", "InAs", "InP")
lattice = np.array([0.56533, 0.54505, 0.60583, 0.58697])
expansion = np.array([5.7e-6, 4.7e-6, 4.5e-6, 4.6e-6])
c11, c12 = 101.0, 56.0                     # GPa, InP values used on both sides
temperature, room = 973.0, 300.0
diffusivity_cm2 = 1e-17
anneal_time = 3600.0
D = diffusivity_cm2 * 1e14                 # nm2/s


def vegard(x, y, constants=lattice):
    gaas, gap, inas, inp = constants
    return (x*y*gaas + x*(1-y)*gap + (1-x)*y*inas + (1-x)*(1-y)*inp)


def mismatch(x, y, constants=lattice):
    return vegard(x, y, constants)/constants[3] - 1


def matched_fraction(constants):
    return brentq(lambda x: mismatch(x, 1.0, constants), 0.0, 1.0, xtol=1e-14)


a_inp = lattice[3]
A = lattice[3] - lattice[1]
B = lattice[2] - lattice[3]
C = lattice[0] - lattice[1] - lattice[2] + lattice[3]
x0 = B/(A-C)
assert abs(x0 - matched_fraction(lattice)) < 1e-10

f_as = B/(2*a_inp)
f_p = -A*x0/(2*a_inp)
f_both = -C*x0/(4*a_inp)
ratio = 2*A/C

# Finite-volume diffusion through an interface with partition k = x_P/x_A
cells, h = 200, 0.2
z_cells = (np.arange(2*cells) - cells + 0.5)*h


def diffuse(d_a, d_p, k, time):
    rate = np.zeros((2*cells, 2*cells))
    for i in range(2*cells-1):
        if i == cells-1:
            common = 2*d_a*d_p/(h*h*(d_a + k*d_p))
            left, right = common*k, common
        else:
            left = right = (d_a if i < cells-1 else d_p)/h**2
        rate[i, i] -= left
        rate[i, i+1] += right
        rate[i+1, i] += left
        rate[i+1, i+1] -= right
    initial = np.where(z_cells < 0, 1.0, 0.0)
    return expm(rate*time) @ initial


def interface_values(profile):
    weights = np.array([15.0, -10.0, 3.0])/8
    left = weights @ profile[[cells-1, cells-2, cells-3]]
    right = weights @ profile[[cells, cells+1, cells+2]]
    return left, right


anion_step = np.where(z_cells < 0, 1.0, 0.0)
cases = [(1.0, 1.0, 1.0), (1.0, 1.0, 4.0), (10.0, 1.0, 1.0),
         (1.0, 0.3, 1.0), (4.0, 0.5, 1.0)]
worst_interface_error = 0.0
for d_ratio, partition, time_factor in cases:
    g = diffuse(D, d_ratio*D, partition, time_factor*anneal_time)
    g_a = 1/(1 + partition*np.sqrt(d_ratio))
    g_p = partition*g_a
    f_cation = mismatch(x0*g, anion_step)
    found = np.array(interface_values(f_cation))
    expected = np.array([B*(1-g_a), -A*x0*g_p])/a_inp
    error = np.max(np.abs(found-expected))/f_as
    worst_interface_error = max(worst_interface_error, error)
    assert error < 5e-3                    # second-order grid error
    assert np.argmax(f_cation) == cells-1
    assert np.argmin(f_cation) == cells
    if partition == 1.0:                  # continuous g passes through 1/2
        f_equal = mismatch(x0*g, g)
        assert abs(f_equal.min()/f_both - 1) < 5e-3
        assert f_equal.max() < 1e-10
    if d_ratio == partition == time_factor == 1.0:
        exact = 0.5*erfc(z_cells/(2*np.sqrt(D*anneal_time)))
        assert np.max(np.abs(g-exact)) < 2e-3
        sim_ratio = np.max(np.abs(found))/abs(f_equal.min())
        assert abs(sim_ratio/ratio - 1) < 1e-2

# Unequal sublattice rates; u = z/(2 sqrt(D_III t))
u = np.linspace(-8, 8, 32000)


def two_rate_mismatch(rate_ratio):
    g_iii = 0.5*erfc(u)
    g_v = 0.5*erfc(u/np.sqrt(rate_ratio))
    return mismatch(x0*g_iii, g_v), g_v-g_iii


slope = np.exp(-0.5)/(2*np.sqrt(2*np.pi))
small = 0.02
assert abs(np.max(np.abs(two_rate_mismatch(np.exp(small))[1]))
           / (slope*small) - 1) < 0.01
frozen = two_rate_mismatch(1e-12)[0]
assert abs(frozen.max()/f_as - 1) < 2e-3
assert abs(frozen.min()/f_p - 1) < 2e-3
delta_equal = abs(f_both)*a_inp/(B*slope)
near = two_rate_mismatch(np.exp(delta_equal))[0]
odd_part = 0.5*(near-near[::-1])
assert abs(np.max(np.abs(odd_part))/abs(f_both) - 1) < 0.05

# Error of 0.0001 nm in every binary constant, x0 rematched each time
residuals = []
for signs in product((-1, 1), repeat=4):
    trial = lattice + 1e-4*np.array(signs)
    residuals.append(mismatch(0.5*matched_fraction(trial), 0.5, trial))

# Thermal expansion at fixed composition
hot = lattice*(1 + expansion*(temperature-room))
hot_initial = mismatch(x0, 1.0, hot)
hot_both = mismatch(x0/2, 0.5, hot)
hot_as = mismatch(x0/2, 1.0, hot)
hot_p = mismatch(x0/2, 0.0, hot)

# Coherency energy and Ga partition
modulus = c11 + c12 - 2*c12**2/c11
test_strain = 0.01
minimum = minimize_scalar(lambda normal: (c11+c12)*test_strain**2
                          + 2*c12*test_strain*normal + 0.5*c11*normal**2)
assert abs(minimum.fun/(modulus*test_strain**2) - 1) < 1e-6
stiffness = modulus*1e9*(a_inp*1e-9)**3/4/charge   # eV per cation site
kt = k_boltzmann*temperature/charge


def free_energy(x, y):
    mixing = kt*(x*np.log(x) + (1-x)*np.log(1-x))
    return mixing + stiffness*mismatch(x, y)**2


def partition_balance(x_p, exchange):
    x_a = x0-x_p
    entropy = kt*(np.log(x_p/(1-x_p)) - np.log(x_a/(1-x_a)))
    elastic = 2*stiffness*(A**2 + (A-C)**2)*x_p/a_inp**2
    return entropy + elastic + exchange


partition_rows = []
for exchange in (-0.1, 0.0, 0.1):
    x_p = brentq(partition_balance, 1e-9, x0-1e-9, args=(exchange,))
    x_a, step = x0-x_p, 1e-5
    potential_p = (free_energy(x_p+step, 0)-free_energy(x_p-step, 0))/(2*step)
    potential_a = (free_energy(x_a+step, 1)-free_energy(x_a-step, 1))/(2*step)
    assert abs(potential_p + exchange - potential_a) < 1e-6
    row = (exchange, x_p/x_a, mismatch(x_a, 1), mismatch(x_p, 0))
    assert max(abs(row[2]), abs(row[3])) > 10*abs(f_both)
    partition_rows.append(row)
x_mid = x0/2
thermo_p = 1 + x_mid*(1-x_mid)*2*stiffness*(A/a_inp)**2/kt
thermo_a = 1 + x_mid*(1-x_mid)*2*stiffness*((A-C)/a_inp)**2/kt

print("INPUTS (rough typical values)")
for name, value, alpha in zip(names, lattice, expansion):
    print(f"{name}: a = {value:.5f} nm, expansion = {alpha:.1e} 1/K")
print(f"C11, C12 = {c11:.0f}, {c12:.0f} GPa")
print(f"anneal, reference temperature = {temperature:.0f}, {room:.0f} K")
print(f"D = {diffusivity_cm2:.1e} cm2/s; time = {anneal_time:.0f} s")
print("MATCH AND MAIN RESULTS")
print(f"A, B, C = {A:.5f}, {B:.5f}, {C:.5f} nm")
print(f"matched Ga fraction x0 = {x0:.4f}")
print(f"diffusion length 2 sqrt(Dt) = {2*np.sqrt(D*anneal_time):.2f} nm")
print(f"III only, arsenide side f = {100*f_as:+.3f} %")
print(f"III only, phosphide side f = {100*f_p:+.3f} %")
print(f"III only, jump (arsenide - phosphide) = {100*(f_as-f_p):.3f} %")
print(f"both equal, extreme f = {100*f_both:+.4f} %")
print(f"both equal, extreme change of a = {f_both*a_inp:+.6f} nm")
print(f"ratio of largest magnitudes 2A/C = {ratio:.1f}")
print(f"same ratio from simulated diffusion = {sim_ratio:.1f}")
print(f"worst interface error / (B/2a_InP) = {worst_interface_error:.1e}")
print("PROFILES: z (nm), g, f III only (%), f both (%)")
for z in (-4.0, -2.0, -1.0, 1.0, 2.0, 4.0):
    g_z = 0.5*erfc(z/(2*np.sqrt(D*anneal_time)))
    f_z = mismatch(x0*g_z, 1.0 if z < 0 else 0.0)
    print(f"{z:+.1f}  {g_z:.4f}  {100*f_z:+.3f}  "
          f"{100*mismatch(x0*g_z, g_z):+.4f}")
print("UNEQUAL RATES: D_V/D_III, max f (%), min f (%)")
for rate_ratio in (0.5, 0.9, 1.1, 2.0):
    f_rate = two_rate_mismatch(rate_ratio)[0]
    print(f"{rate_ratio:.1f}  {100*f_rate.max():+.4f}  {100*f_rate.min():+.4f}")
print(f"peak profile difference per unit ln(rate ratio) = {slope:.4f}")
print(f"rate excess giving the residual = {100*np.expm1(delta_equal):.1f} %")
print("NEGLECTED EFFECTS")
print("both equal, binary constants +/-0.0001 nm: "
      f"{100*min(residuals):+.4f} to {100*max(residuals):+.4f} %")
print(f"anneal temperature, initial layer f = {100*hot_initial:+.4f} %")
print(f"anneal temperature, both at g=1/2 f = {100*hot_both:+.4f} %")
print(f"anneal, III only, two sides f = {100*hot_as:+.3f}, {100*hot_p:+.3f} %")
g_fast = 1/(1+np.sqrt(10))
print(f"D_P/D_A=10, III only, two sides f = {100*B*(1-g_fast)/a_inp:+.3f}, "
      f"{-100*A*x0*g_fast/a_inp:+.3f} %")
print(f"biaxial energy modulus M = {modulus:.1f} GPa")
print(f"M times cation volume = {stiffness:.2f} eV; kT = {kt:.4f} eV")
print("exchange energy (eV), k, f arsenide (%), f phosphide (%)")
for exchange, partition, side_a, side_p in partition_rows:
    print(f"{exchange:+.1f}  {partition:.3f}  {100*side_a:+.3f}  {100*side_p:+.3f}")
print(f"elastic diffusion factor at x0/2, As and P side = "
      f"{thermo_a:.2f}, {thermo_p:.2f}")
print("verified")
```

Output:

```
INPUTS (rough typical values)
GaAs: a = 0.56533 nm, expansion = 5.7e-06 1/K
GaP: a = 0.54505 nm, expansion = 4.7e-06 1/K
InAs: a = 0.60583 nm, expansion = 4.5e-06 1/K
InP: a = 0.58697 nm, expansion = 4.6e-06 1/K
C11, C12 = 101, 56 GPa
anneal, reference temperature = 973, 300 K
D = 1.0e-17 cm2/s; time = 3600 s
MATCH AND MAIN RESULTS
A, B, C = 0.04192, 0.01886, 0.00142 nm
matched Ga fraction x0 = 0.4657
diffusion length 2 sqrt(Dt) = 3.79 nm
III only, arsenide side f = +1.607 %
III only, phosphide side f = -1.663 %
III only, jump (arsenide - phosphide) = 3.269 %
both equal, extreme f = -0.0282 %
both equal, extreme change of a = -0.000165 nm
ratio of largest magnitudes 2A/C = 59.0
same ratio from simulated diffusion = 59.1
worst interface error / (B/2a_InP) = 1.6e-04
PROFILES: z (nm), g, f III only (%), f both (%)
-4.0  0.9320  +0.219  -0.0071
-2.0  0.7720  +0.733  -0.0198
-1.0  0.6453  +1.140  -0.0258
+1.0  0.3547  -1.180  -0.0258
+2.0  0.2280  -0.758  -0.0198
+4.0  0.0680  -0.226  -0.0071
UNEQUAL RATES: D_V/D_III, max f (%), min f (%)
0.5  +0.2564  -0.2872
0.9  +0.0287  -0.0587
1.1  +0.0249  -0.0550
2.0  +0.2564  -0.2872
peak profile difference per unit ln(rate ratio) = 0.1210
rate excess giving the residual = 7.5 %
NEGLECTED EFFECTS
both equal, binary constants +/-0.0001 nm: -0.0359 to -0.0203 %
anneal temperature, initial layer f = +0.0294 %
anneal temperature, both at g=1/2 f = -0.0218 %
anneal, III only, two sides f = +1.618, -1.661 %
D_P/D_A=10, III only, two sides f = +2.441, -0.799 %
biaxial energy modulus M = 94.9 GPa
M times cation volume = 29.95 eV; kT = 0.0838 eV
exchange energy (eV), k, f arsenide (%), f phosphide (%)
-0.1  0.810  +1.438  -1.488
+0.0  0.453  +1.001  -1.036
+0.1  0.237  +0.615  -0.636
elastic diffusion factor at x0/2, As and P side = 1.61, 1.65
verified
```
